**Stale angular momentum tables in spin-orbit effective core potentials**

The scalar projector on real harmonics is unchanged by an orthogonal change of convention `U`, but the spin-orbit term is correct only if the matrices `L_k` are transformed as well. For a p shell, an untransformed table gives `lam * L.(R S)`, where `lam` is the spin-orbit strength, `S` is the spin and `R = det(U) U` is a proper rotation. The program builds the p and d tables by differentiation and sphere quadrature, and asserts the kernel formulas, the equivalence to a spin rotation and the repair by a recomputed table. It also asserts that the isolated p levels do not change, while averages over correct j spinors follow the trace of `R`. For `lam` = 10 mEh, the output shows the difference between the j=3/2 and j=1/2 averages going from 15 to -5 mEh when p_x and p_y are flipped, and to zero for the order y, z, x. Further cases show wrong g factors for a field along x, a nearly lost pi splitting when one of two centres has the wrong phase, and changed levels for a reordered d shell in an octahedral field. A phase mismatch shared by the p and d channels leaves the levels of a random spin-free test Hamiltonian plus the spin-orbit term unchanged, whereas a mismatch in p alone shifts them.

## Verification by program

```python
"""Real-harmonic conventions in effective core potentials.

Result under test: the scalar projector sum_a |chi_a><chi_a| does not depend on
signs or order of the real harmonics, but the spin-orbit term
    W = lam * sum_k sum_ab |chi_a> (L_k)_ab <chi_b| S_k
does, if the table L_k is not transformed with the functions.
For a p shell the stale table gives lam * L.(R S), with R = det(U) U.

U    : new functions chi'_a = sum_i chi_i U[i, a] (real orthogonal matrix)
L, S : orbital and spin angular momentum matrices; lam : spin-orbit strength
Hartree atomic units inside; energies are printed in millihartree (mEh).
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre, lpmv

x, y, z = sp.symbols("x y z", real=True)
coords = (x, y, z)
cp = sp.sqrt(3 / (4 * sp.pi))
cd = sp.sqrt(15 / (4 * sp.pi))
p_funcs = [cp * x, cp * y, cp * z]
# d order: m = -2, -1, 0, 1, 2
d_funcs = [cd * x * y, cd * y * z,
           cd * (2 * z**2 - x**2 - y**2) / (2 * sp.sqrt(3)),
           cd * x * z, cd * (x**2 - y**2) / 2]

# Product quadrature on the unit sphere, exact for the polynomials used
u, wu = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
uu, pp = np.meshgrid(u, phi, indexing="ij")
uu, pp = uu.ravel(), pp.ravel()
weights = np.repeat(wu, 16) * 2 * np.pi / 16
rho = np.sqrt(1 - uu**2)
points = np.array([rho * np.cos(pp), rho * np.sin(pp), uu])


def values(funcs, pts):
    return np.array([sp.lambdify(coords, f, "numpy")(*pts) + 0 * pts[0]
                     for f in funcs], dtype=float)


def momentum_table(funcs):
    """Matrix elements of -i r x grad from differentiation and quadrature."""
    f = values(funcs, points)
    table = []
    for k in range(3):
        a, b = (k + 1) % 3, (k + 2) % 3
        lf = [coords[a] * sp.diff(g, coords[b])
              - coords[b] * sp.diff(g, coords[a]) for g in funcs]
        table.append(-1j * (f * weights) @ values(lf, points).T)
    return np.array(table)


S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
Lp, Ld = momentum_table(p_funcs), momentum_table(d_funcs)


def stale(U, L):
    """Operator, in the original functions, made by an untransformed table."""
    return np.array([U @ M @ U.T for M in L])


def spin_orbit(L):
    return sum(np.kron(L[k], S[k]) for k in range(3))


def levels(H):
    assert np.allclose(H, H.conj().T, atol=1e-12)
    return np.linalg.eigvalsh(H)


eps = np.array([[[float(sp.LeviCivita(k, a, b)) for b in range(3)]
                 for a in range(3)] for k in range(3)])
assert np.allclose(Lp, -1j * eps, atol=1e-12)
for L in (Lp, Ld):
    assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2], atol=1e-12)

# Real harmonics made from Condon-Shortley Legendre functions without (-1)^m
for l, funcs in ((1, [p_funcs[1], p_funcs[2], p_funcs[0]]), (2, d_funcs)):
    ours = values(funcs, points)
    for m in range(-l, l + 1):
        am = abs(m)
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - am) / math.factorial(l + am))
        ang = np.sin(am * pp) if m < 0 else np.cos(am * pp)
        raw = norm * (math.sqrt(2) if m else 1) * lpmv(am, l, uu) * ang
        assert np.allclose(raw, (-1)**am * ours[m + l], atol=1e-12)

phase_p = np.diag([-1.0, -1.0, 1.0])
phase_d = np.diag([1.0, -1.0, 1.0, -1.0, 1.0])
conventions = {
    "same convention": np.eye(3),
    "p_x, p_y flipped": phase_p,
    "p_x flipped": np.diag([-1.0, 1.0, 1.0]),
    "order y,z,x": np.eye(3)[:, [1, 2, 0]],
    "order y,x,z": np.eye(3)[:, [1, 0, 2]],
    "all three flipped": -np.eye(3),
}
rng = np.random.default_rng(7)
random_U = np.linalg.qr(rng.normal(size=(3, 3)))[0]

# Kernels at two directions
n1, n2 = np.array([1, 2, 2]) / 3, np.array([2, 1, 2]) / 3
pair = np.array([n1, n2]).T
fp, fd = values(p_funcs, pair), values(d_funcs, pair)
order_d = np.eye(5)[:, [2, 3, 1, 4, 0]]       # m = 0, 1, -1, 2, -2
for l, f, Us in ((1, fp, list(conventions.values()) + [random_U]),
                 (2, fd, [np.eye(5), phase_d, order_d])):
    for U in Us:
        g = U.T @ f
        ref = (2 * l + 1) / (4 * np.pi) * eval_legendre(l, n1 @ n2)
        assert abs(g[:, 0] @ g[:, 1] - ref) < 1e-12


def so_kernel(U):
    g = U.T @ fp
    return np.array([g[:, 0] @ M @ g[:, 1] for M in Lp])


lam = 0.01
mEh = 1000.0
W = lam * spin_orbit(Lp)
e_ref, spinors = np.linalg.eigh(W)
J = [np.kron(Lp[k], np.eye(2)) + np.kron(np.eye(3), S[k]) for k in range(3)]


def commutator_norm(A):
    return max(np.linalg.norm(j @ A - A @ j) for j in J)


assert np.allclose(e_ref, lam * np.array([-1, -1, .5, .5, .5, .5]))
assert commutator_norm(W) < 1e-12

print(f"spin-orbit strength lam = {lam * mEh:.3f} mEh")
print(f"direction n  = {np.round(n1, 4)}")
print(f"direction n' = {np.round(n2, 4)}")
print(f"scalar p kernel, original functions = {fp[:, 0] @ fp[:, 1]:.6f}")
gp = phase_p.T @ fp
print(f"scalar p kernel, p_x,p_y flipped    = {gp[:, 0] @ gp[:, 1]:.6f}")
print(f"Im L kernel, correct     = {np.round(so_kernel(np.eye(3)).imag, 6)}")
print(f"Im L kernel, stale table = {np.round(so_kernel(phase_p).imag, 6)}")
print(f"isolated p levels, correct = {np.round(e_ref * mEh, 4)} mEh")
stale_levels = levels(lam * spin_orbit(stale(phase_p, Lp)))
print(f"isolated p levels, stale   = {np.round(stale_levels * mEh, 4)} mEh")
print("Averages of W in correct j spinors (mEh), split = j3/2 - j1/2:")

splits = {}
for name, U in list(conventions.items()) + [("random orthogonal", random_U)]:
    R = np.linalg.det(U) * U
    assert abs(np.linalg.det(R) - 1) < 1e-12
    wrong_L = stale(U, Lp)
    assert np.allclose(wrong_L, np.einsum("qk,qab->kab", R, Lp), atol=1e-12)
    base = -1j * 3 / (4 * np.pi) * np.cross(n1, n2)
    assert np.allclose(so_kernel(U), R.T @ base, atol=1e-12)
    wrong_W = lam * spin_orbit(wrong_L)
    V = expm(-1j * np.einsum("k,kab->ab",
                             Rotation.from_matrix(R).as_rotvec(), S))
    V = np.kron(np.eye(3), V)
    assert np.allclose(wrong_W, V.conj().T @ W @ V, atol=1e-12)
    assert np.allclose(levels(wrong_W), e_ref, atol=1e-12)
    means = np.real(np.diag(spinors.conj().T @ wrong_W @ spinors))
    low, high = means[:2].mean(), means[2:].mean()
    assert abs(low + lam * np.trace(R) / 3) < 1e-12
    assert abs(high - lam * np.trace(R) / 6) < 1e-12
    assert (commutator_norm(wrong_W) < 1e-10) == np.allclose(R, np.eye(3))
    # Cure: a table computed from the new functions restores the operator
    new_funcs = [sum(sp.Float(U[i, a], 17) * p_funcs[i] for i in range(3))
                 for a in range(3)]
    new_table = momentum_table(new_funcs)
    assert np.allclose(new_table, [U.T @ M @ U for M in Lp], atol=1e-12)
    assert np.allclose(lam * spin_orbit(stale(U, new_table)), W, atol=1e-12)
    splits[name] = high - low
    if name in conventions:
        print(f"  {name:18s} TrR={np.trace(R):5.1f} j1/2={low * mEh:8.4f}"
              f" j3/2={high * mEh:8.4f} split={(high - low) * mEh:8.4f}")

to_meV = 1000 * physical_constants["Hartree energy in eV"][0]
print(f"split, correct = {splits['same convention'] * to_meV:.2f} meV")
print(f"split, p_x,p_y flipped = {splits['p_x, p_y flipped'] * to_meV:.2f} meV")
wrong_W = lam * spin_orbit(stale(phase_p, Lp))
for k, axis in enumerate("xyz"):
    c = np.linalg.norm(J[k] @ wrong_W - wrong_W @ J[k])
    print(f"norm of [J_{axis}, W stale], p_x,p_y flipped = {c * mEh:.4f} mEh")

# Weak magnetic field; the orbital Zeeman term uses the true L
field = 1e-5
mu_B = 0.5
print(f"magnetic field B = {field:.1e} atomic units, spin g factor = 2")


def g_factors(A, k):
    zeeman = np.kron(Lp[k], np.eye(2)) + 2 * np.kron(np.eye(3), S[k])
    e = levels(A + mu_B * field * zeeman)
    return np.array([(e[1] - e[0]), (e[5] - e[2]) / 3]) / (mu_B * field)


for k, axis in ((0, "x"), (2, "z")):
    good, bad = g_factors(W, k), g_factors(wrong_W, k)
    assert np.allclose(good, [2 / 3, 4 / 3], atol=1e-3)
    assert np.allclose(bad, [2, 0] if k == 0 else good, atol=1e-3)
    print(f"B along {axis}: g(j1/2), g(j3/2) correct = {good[0]:.4f}, "
          f"{good[1]:.4f}; stale = {bad[0]:.4f}, {abs(bad[1]):.4f}")

# General spin-free Hamiltonian with p and d projectors on one centre
h = rng.normal(size=(10, 10)) * 0.05
h = h + h.T
C = np.linalg.qr(rng.normal(size=(10, 8)))[0]


def two_channel(Up, Ud):
    orb = [C[:, :3] @ a @ C[:, :3].T + C[:, 3:] @ b @ C[:, 3:].T
           for a, b in zip(stale(Up, Lp), stale(Ud, Ld))]
    return levels(np.kron(h, np.eye(2)) + lam * spin_orbit(orb))


reference = two_channel(np.eye(3), np.eye(5))
shift_both = np.abs(two_channel(phase_p, phase_d) - reference).max()
shift_p = np.abs(two_channel(phase_p, np.eye(5)) - reference).max()
assert shift_both < 1e-12 and shift_p > 1e-5
print("p+d test, 10 orbitals with random spin-free Hamiltonian:")
print(f"  phase mismatch in p and d: largest shift < 1e-9 mEh: "
      f"{shift_both * mEh < 1e-9}")
print(f"  phase mismatch in p only : largest shift = {shift_p * mEh:.4f} mEh")

# Two p shells, bond along x
t_sigma, t_pi = 0.10, -0.05
hop = np.kron([[0, 1], [1, 0]], np.diag([t_sigma, t_pi, t_pi]))


def dimer(UA, UB):
    A, B = stale(UA, Lp), stale(UB, Lp)
    zero = np.zeros((3, 3))
    orb = [np.block([[A[k], zero], [zero, B[k]]]) for k in range(3)]
    return levels(np.kron(hop, np.eye(2)) + lam * spin_orbit(orb))


one = np.eye(3)
e_good, e_both, e_one = dimer(one, one), dimer(phase_p, phase_p), dimer(one, phase_p)
assert np.allclose(e_good, e_both, atol=1e-12)
pi_good, pi_one = e_good[4] - e_good[2], e_one[4] - e_one[2]
assert abs(pi_good - lam) < 0.1 * lam and pi_one < 0.3 * pi_good
print(f"two-centre hopping: sigma = {t_sigma * mEh:.1f}, pi = {t_pi * mEh:.1f} mEh")
print(f"  bonding pi splitting, correct            = {pi_good * mEh:.4f} mEh")
print(f"  bonding pi splitting, both centres stale = "
      f"{(e_both[4] - e_both[2]) * mEh:.4f} mEh")
print(f"  bonding pi splitting, one centre stale   = {pi_one * mEh:.4f} mEh")

# d shell in an octahedral field, functions reordered to m = 0, 1, -1, 2, -2
delta = 0.05
octa = np.kron(np.diag([0, 0, delta, 0, delta]), np.eye(2))
d_good = levels(octa + lam * spin_orbit(Ld))
d_phase = levels(octa + lam * spin_orbit(stale(phase_d, Ld)))
d_order = levels(octa + lam * spin_orbit(stale(order_d, Ld)))
assert np.allclose(d_good, d_phase, atol=1e-12)
assert np.allclose(levels(spin_orbit(stale(order_d, Ld))),
                   levels(spin_orbit(Ld)), atol=1e-12)
assert np.abs(d_good - d_order).max() > 1e-3
print(f"octahedral d splitting parameter = {delta * mEh:.1f} mEh")
print(f"  lowest three d pairs, correct   = {np.round(d_good[:6:2] * mEh, 4)} mEh")
print(f"  lowest three d pairs, reordered = {np.round(d_order[:6:2] * mEh, 4)} mEh")
print("all tests passed")
```

Running it gives:

```
spin-orbit strength lam = 10.000 mEh
direction n  = [0.3333 0.6667 0.6667]
direction n' = [0.6667 0.3333 0.6667]
scalar p kernel, original functions = 0.212207
scalar p kernel, p_x,p_y flipped    = 0.212207
Im L kernel, correct     = [-0.053052 -0.053052  0.079577]
Im L kernel, stale table = [0.053052 0.053052 0.079577]
isolated p levels, correct = [-10. -10.   5.   5.   5.   5.] mEh
isolated p levels, stale   = [-10. -10.   5.   5.   5.   5.] mEh
Averages of W in correct j spinors (mEh), split = j3/2 - j1/2:
  same convention    TrR=  3.0 j1/2=-10.0000 j3/2=  5.0000 split= 15.0000
  p_x, p_y flipped   TrR= -1.0 j1/2=  3.3333 j3/2= -1.6667 split= -5.0000
  p_x flipped        TrR= -1.0 j1/2=  3.3333 j3/2= -1.6667 split= -5.0000
  order y,z,x        TrR=  0.0 j1/2=  0.0000 j3/2=  0.0000 split= -0.0000
  order y,x,z        TrR= -1.0 j1/2=  3.3333 j3/2= -1.6667 split= -5.0000
  all three flipped  TrR=  3.0 j1/2=-10.0000 j3/2=  5.0000 split= 15.0000
split, correct = 408.17 meV
split, p_x,p_y flipped = -136.06 meV
norm of [J_x, W stale], p_x,p_y flipped = 28.2843 mEh
norm of [J_y, W stale], p_x,p_y flipped = 28.2843 mEh
norm of [J_z, W stale], p_x,p_y flipped = 0.0000 mEh
magnetic field B = 1.0e-05 atomic units, spin g factor = 2
B along x: g(j1/2), g(j3/2) correct = 0.6667, 1.3333; stale = 2.0000, 0.0002
B along z: g(j1/2), g(j3/2) correct = 0.6667, 1.3333; stale = 0.6667, 1.3333
p+d test, 10 orbitals with random spin-free Hamiltonian:
  phase mismatch in p and d: largest shift < 1e-9 mEh: True
  phase mismatch in p only : largest shift = 0.1136 mEh
two-centre hopping: sigma = 100.0, pi = -50.0 mEh
  bonding pi splitting, correct            = 10.3219 mEh
  bonding pi splitting, both centres stale = 10.3219 mEh
  bonding pi splitting, one centre stale   = 0.7271 mEh
octahedral d splitting parameter = 50.0 mEh
  lowest three d pairs, correct   = [-7.604 -7.604 10.   ] mEh
  lowest three d pairs, reordered = [-11.5037  -3.1174  10.    ] mEh
all tests passed
```
